# Why mercurous salts do not owe their stability to a stronger Hg–Hg bond: a program that illustrates the argument with models

```python
"""
Argument illustrated: stability of M2X2 against M + MX2 is not measured by
the M-M bond energy. In a quadratic model with chosen parameters and no limit
on the charge, a lower metal s level strengthens that bond, changes the gas
reaction little, and stabilizes the salt by weakening MX2 aggregation. Where
the charge is bounded, the change of sign can vanish, and the shift can even
destabilize the salt.
Q: electrons moved from metal s orbitals to X; delta: lowering of the s level;
r: static response -dQ/d(delta); kappa: coupling to the environment;
A: energy released by aggregation. Hartree atomic units throughout.
A balanced reaction cancels the constant part of the level shift, leaving
delta*Q in each Hamiltonian. Cluster models test identities, not mercury data.
"""
from itertools import combinations
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import minimize_scalar
from pyscf import gto, scf

EV = physical_constants["Hartree energy in eV"][0]


def one_spin_space(one_body, electrons):
    """Determinants and one-body Hamiltonian for a single spin."""
    sites = len(one_body)
    states = list(combinations(range(sites), electrons))
    index = {state: k for k, state in enumerate(states)}
    matrix = np.zeros((len(states), len(states)))
    occupation = np.zeros((len(states), sites))
    for k, state in enumerate(states):
        occupation[k, list(state)] = 1
        for old in state:
            matrix[k, k] += one_body[old, old]
            for new in range(sites):
                if new in state or one_body[new, old] == 0:
                    continue
                target = tuple(sorted((set(state) - {old}) | {new}))
                low, high = sorted((old, new))
                crossed = sum(low < site < high for site in state)
                matrix[index[target], k] += (-1)**crossed * one_body[new, old]
    return matrix, occupation


def cluster(one_body, metals, neutral, n_up, n_down, repulsion=0.10):
    """Many-electron Hamiltonian, transferred charge and site charges."""
    h_up, occ_up = one_spin_space(one_body, n_up)
    h_down, occ_down = one_spin_space(one_body, n_down)
    size_up, size_down = len(h_up), len(h_down)
    hamiltonian = (np.kron(h_up, np.eye(size_down))
                   + np.kron(np.eye(size_up), h_down))
    up = np.repeat(occ_up, size_down, axis=0)
    down = np.tile(occ_down, (size_up, 1))
    hamiltonian += np.diag(repulsion * np.sum(up[:, metals]
                                             * down[:, metals], axis=1))
    charges = np.array(neutral) - up - down
    return hamiltonian, np.sum(charges[:, metals], axis=1), charges


def ground(hamiltonian, transfer, delta=0.0):
    energies, vectors = np.linalg.eigh(hamiltonian + delta*np.diag(transfer))
    return energies[0], float(np.sum(vectors[:, 0]**2 * transfer))


# Small interacting clusters: metal level, M-X coupling, M-M coupling.
level, coupling, metal_coupling = 0.20, 0.10, 0.05
h_mx = np.array([[level, -coupling], [-coupling, 0.0]])
h_mx2 = np.array([[level, -coupling, -coupling],
                  [-coupling, 0.0, 0.0], [-coupling, 0.0, 0.0]])
h_m2x2 = np.array([[level, -metal_coupling, -coupling, 0.0],
                   [-metal_coupling, level, 0.0, -coupling],
                   [-coupling, 0.0, 0.0, 0.0],
                   [0.0, -coupling, 0.0, 0.0]])
mx = cluster(h_mx, [0], [2, 1], 2, 1)
mx2 = cluster(h_mx2, [0], [2, 1, 1], 2, 2)
m2x2 = cluster(h_m2x2, [0, 1], [2, 2, 1, 1], 3, 3)

test_shift = 0.05
nodes, weights = np.polynomial.legendre.leggauss(12)
path = 0.5*test_shift*(nodes + 1)
weights = 0.5*test_shift*weights


def energy_change(model):
    return ground(model[0], model[1], test_shift)[0] - ground(*model[:2])[0]


def charge_on_path(model):
    return np.array([ground(model[0], model[1], value)[1] for value in path])


q_mx_path, q_mx2_path, q_m2x2_path = map(charge_on_path, (mx, mx2, m2x2))
gas_change_direct = energy_change(mx2) - energy_change(m2x2)
bond_change_direct = 2*energy_change(mx) - energy_change(m2x2)
assert np.isclose(gas_change_direct,
                  np.sum(weights*(q_mx2_path-q_m2x2_path)), atol=1e-9)
assert np.isclose(bond_change_direct,
                  np.sum(weights*(2*q_mx_path-q_m2x2_path)), atol=1e-9)

# Static response by a sum over states and by energy curvature.
values, vectors = np.linalg.eigh(mx2[0])
transition = vectors.T @ (mx2[1]*vectors[:, 0])
response = 2*np.sum(transition[1:]**2/(values[1:]-values[0]))
step = 0.002
curvature = (ground(*mx2[:2], step)[0] + ground(*mx2[:2], -step)[0]
             - 2*values[0])/step**2
assert np.isclose(response, -curvature, rtol=2e-3)

# Self-consistent environment: minimum over its polarization coordinate.
test_kappa = 0.02
charge_free = ground(*mx2[:2])[1]
minimum = minimize_scalar(
    lambda y: ground(*mx2[:2], -test_kappa*y)[0] + 0.5*test_kappa*y*y,
    bounds=(0, 2), method="bounded", options={"xatol": 1e-10})
aggregation_scf = values[0] - minimum.fun
aggregation_response = (0.5*test_kappa*charge_free**2
                        / (1-test_kappa*response))
# The remaining difference is the omitted third-order charge response.
assert np.isclose(aggregation_scf, aggregation_response, rtol=0.01)

# Two MX2 molecules with explicit Coulomb coupling of their site charges.
bond_length, separation = 4.5, 5.0
first = np.array([[0, 0], [-bond_length, 0], [bond_length, 0]], float)


def pair_model(slip):
    second = first + np.array([slip, separation])
    distances = np.linalg.norm(first[:, None]-second[None, :], axis=2)
    size = len(mx2[0])
    pair = np.kron(mx2[0], np.eye(size)) + np.kron(np.eye(size), mx2[0])
    interaction = mx2[2] @ (1/distances) @ mx2[2].T
    pair += np.diag(interaction.ravel())
    transfer = (mx2[1][:, None] + mx2[1][None, :]).ravel()
    return pair, transfer


def pair_results(model):
    result = []
    for shift in (0.0, test_shift):
        single_energy, single_charge = ground(*mx2[:2], shift)
        pair_energy, pair_charge = ground(*model, shift)
        result.append((2*single_energy-pair_energy,
                       pair_charge-2*single_charge))
    extra = np.array([ground(*model, s)[1] - 2*ground(*mx2[:2], s)[1]
                      for s in path])
    assert np.isclose(result[1][0]-result[0][0], -np.sum(weights*extra),
                      atol=1e-9)
    return result


slipped = pair_results(pair_model(bond_length))
facing = pair_results(pair_model(0.0))
assert slipped[0][0] > slipped[1][0] > 0 and slipped[0][1] > 0
assert facing[0][0] < facing[1][0] < 0 and facing[0][1] < 0

# Cd atom: uncontracted even-tempered basis, without and with scalar X2C.
basis = ([[0, [0.03*2.5**k, 1.0]] for k in range(20)]
         + [[1, [0.05*2.5**k, 1.0]] for k in range(14)]
         + [[2, [0.12*2.5**k, 1.0]] for k in range(10)])
atoms = {charge: gto.M(atom="Cd 0 0 0", basis={"Cd": basis},
                       charge=charge, spin=0, verbose=0)
         for charge in (0, 2)}
repulsion_integrals = atoms[0].intor("int2e", aosym="s8")


def cd_calculation(charge, relativistic):
    calculation = scf.RHF(atoms[charge])
    if relativistic:
        calculation = calculation.sfx2c1e()
    calculation._eri = repulsion_integrals
    calculation.conv_tol = 1e-9
    calculation.max_cycle = 80
    calculation.kernel()
    assert calculation.converged
    return calculation


cd = {(charge, rel): cd_calculation(charge, rel)
      for rel in (False, True) for charge in (0, 2)}
kinetic = np.einsum("ij,ji", cd[0, False].make_rdm1(),
                    atoms[0].intor("int1e_kin"))
assert abs(cd[0, False].e_tot/kinetic + 1) < 1e-3
removal = {rel: cd[2, rel].e_tot-cd[0, rel].e_tot for rel in (False, True)}
r_squared = atoms[0].intor("int1e_r2")
overlap = atoms[0].intor("int1e_ovlp")
s_functions = np.array([label[2].endswith("s")
                        for label in atoms[0].ao_labels(fmt=None)])
radius = {}
for rel in (False, True):
    orbital = cd[0, rel].mo_coeff[:, atoms[0].nelectron//2-1]
    s_part = orbital*s_functions
    assert s_part @ overlap @ s_part > 0.99
    radius[rel] = np.sqrt(orbital @ r_squared @ orbital)
assert removal[True] > removal[False]
assert radius[True] < radius[False]

# Generic thermochemical example with round parameters.
delta, kappa = 0.05, 0.10
q_mx, q_mx2, q_m2x2 = 0.80, 1.50, 1.55
r_mx, r_mx2, r_m2x2 = 1.0, 2.0, 2.0
bond_zero, gas_zero, metal_cohesion = 0.10, 0.09, 0.02


def aggregation(charge, susceptibility, strength, shift):
    free_charge = charge-susceptibility*shift
    return 0.5*strength*free_charge**2/(1-strength*susceptibility)


def aggregation_by_minimum(charge, susceptibility, strength, shift):
    def free(q):
        return (q-charge)**2/(2*susceptibility) + shift*q
    gas = minimize_scalar(free, bounds=(0, 4), method="bounded",
                          options={"xatol": 1e-10}).fun
    condensed = minimize_scalar(lambda q: free(q)-0.5*strength*q*q,
                                bounds=(0, 4), method="bounded",
                                options={"xatol": 1e-10}).fun
    return gas-condensed


def cycle(shift):
    bond = (bond_zero + shift*(2*q_mx-q_m2x2)
            - 0.5*shift**2*(2*r_mx-r_m2x2))
    gas = (gas_zero + shift*(q_mx2-q_m2x2)
           - 0.5*shift**2*(r_mx2-r_m2x2))
    a_mx2 = aggregation(q_mx2, r_mx2, kappa, shift)
    a_m2x2 = aggregation(q_m2x2, r_m2x2, kappa/2, shift)
    return bond, gas, a_mx2, a_m2x2, gas+a_m2x2-a_mx2-metal_cohesion


for shift in (0.0, delta):
    for charge, sus, strength in ((q_mx2, r_mx2, kappa),
                                  (q_m2x2, r_m2x2, kappa/2)):
        assert np.isclose(aggregation(charge, sus, strength, shift),
                          aggregation_by_minimum(charge, sus, strength, shift),
                          atol=1e-8)
before, after = cycle(0.0), cycle(delta)
bond_gain = after[0]-before[0]
frozen_aggregation = after[1]+before[3]-before[2]-metal_cohesion
without_bond_gain = after[4]-bond_gain
bond_gain_alone = before[4]+bond_gain
assert bond_gain > 0 and after[1] < before[1]
assert before[4] < 0 < after[4]
assert frozen_aggregation < 0 and bond_gain_alone < 0
assert without_bond_gain > 0


def show(label, value, unit="hartree", digits=6):
    print(f"{label}: {value:.{digits}f} {unit}")


print("Cd atom, Hartree-Fock")
for rel, name in ((False, "nonrelativistic"), (True, "spin-free X2C")):
    show(f"{name}, removal of two electrons", removal[rel])
    show(f"{name}, 5s rms radius", radius[rel], "bohr", 4)
show("Cd increase in two-electron removal", removal[True]-removal[False])
show("Cd increase per removed electron", (removal[True]-removal[False])/2)
print("Interacting cluster tests")
print(f"level, M-X, M-M couplings: {level}, {coupling}, "
      f"{metal_coupling} hartree; metal repulsion 0.10 hartree")
show("cluster s-level lowering", test_shift)
show("cluster change of gas reaction energy", gas_change_direct)
show("cluster change of M-M bond energy", bond_change_direct)
show("MX2 static charge response", response, "electron^2/hartree", 4)
show("self-consistent aggregation energy", aggregation_scf)
show("second-order aggregation energy", aggregation_response)
print(f"pair M-X length, separation: {bond_length}, {separation} bohr")
for name, result in (("slipped", slipped), ("facing", facing)):
    show(f"{name} pair binding before shift", result[0][0])
    show(f"{name} pair binding after shift", result[1][0])
    show(f"{name} pair extra charge before shift", result[0][1], "electron")
print("Generic cycle with round parameters")
print(f"delta, kappa(MX2), kappa(M2X2): {delta}, {kappa}, {kappa/2} "
      "hartree, hartree/electron^2 (both kappa)")
print(f"Q(MX), Q(MX2), Q(M2X2): {q_mx}, {q_mx2}, {q_m2x2} electron")
print(f"r(MX), r(MX2), r(M2X2): {r_mx}, {r_mx2}, {r_m2x2} "
      "electron^2/hartree")
show("metal cohesion, held fixed", metal_cohesion)
names = ("M-M bond energy", "gas reaction energy", "MX2 aggregation",
         "M2X2 aggregation", "condensed reaction energy")
for name, old, new in zip(names, before, after):
    print(f"{name}, before / after / change: {old:.6f} / {new:.6f} / "
          f"{new-old:+.6f} hartree")
show("condensed reaction energy before", before[4]*EV, "eV", 4)
show("condensed reaction energy after", after[4]*EV, "eV", 4)
show("after, aggregation kept at old values", frozen_aggregation)
show("before, plus M-M bond energy change (no test of stability)", bond_gain_alone)
# Q(MX) cancels from the condensed reaction, so the bond energy change is not
# a part of its energy; these two sums do not separate causes of stability.
show("after, minus M-M bond energy change (no test of stability)", without_bond_gain)
print("all tests passed")
```

Printed output:

```
Cd atom, Hartree-Fock
nonrelativistic, removal of two electrons: 0.799314 hartree
nonrelativistic, 5s rms radius: 3.4898 bohr
spin-free X2C, removal of two electrons: 0.841656 hartree
spin-free X2C, 5s rms radius: 3.3334 bohr
Cd increase in two-electron removal: 0.042342 hartree
Cd increase per removed electron: 0.021171 hartree
Interacting cluster tests
level, M-X, M-M couplings: 0.2, 0.1, 0.05 hartree; metal repulsion 0.10 hartree
cluster s-level lowering: 0.050000 hartree
cluster change of gas reaction energy: -0.012910 hartree
cluster change of M-M bond energy: -0.000845 hartree
MX2 static charge response: 1.6223 electron^2/hartree
self-consistent aggregation energy: 0.026756 hartree
second-order aggregation energy: 0.026798 hartree
pair M-X length, separation: 4.5, 5.0 bohr
slipped pair binding before shift: 0.058896 hartree
slipped pair binding after shift: 0.055464 hartree
slipped pair extra charge before shift: 0.064007 electron
facing pair binding before shift: -0.119653 hartree
facing pair binding after shift: -0.103553 hartree
facing pair extra charge before shift: -0.302770 electron
Generic cycle with round parameters
delta, kappa(MX2), kappa(M2X2): 0.05, 0.1, 0.05 hartree, hartree/electron^2 (both kappa)
Q(MX), Q(MX2), Q(M2X2): 0.8, 1.5, 1.55 electron
r(MX), r(MX2), r(M2X2): 1.0, 2.0, 2.0 electron^2/hartree
metal cohesion, held fixed: 0.020000 hartree
M-M bond energy, before / after / change: 0.100000 / 0.102500 / +0.002500 hartree
gas reaction energy, before / after / change: 0.090000 / 0.087500 / -0.002500 hartree
MX2 aggregation, before / after / change: 0.140625 / 0.122500 / -0.018125 hartree
M2X2 aggregation, before / after / change: 0.066736 / 0.058403 / -0.008333 hartree
condensed reaction energy, before / after / change: -0.003889 / 0.003403 / +0.007292 hartree
condensed reaction energy before: -0.1058 eV
condensed reaction energy after: 0.0926 eV
after, aggregation kept at old values: -0.006389 hartree
before, plus M-M bond energy change (no test of stability): -0.001389 hartree
after, minus M-M bond energy change (no test of stability): 0.000903 hartree
all tests passed
```
